# From laser-spot spacing to film force on a silicon wafer: a numerical check

```python
"""
Result under test: parallel beams at normal incidence on a film-coated wafer.
A relative spot-spacing change delta at wafer-to-screen distance L gives
    curvature  kappa = -delta / (2 L)
    film force f = M h^2 kappa / 6 = -M h^2 delta / (12 L)
M: biaxial modulus of the wafer, h: wafer thickness, f: film stress times film
thickness (tension positive). kappa > 0: the illuminated film face is concave.
All variables are in SI units; printed values carry their own units.
Material data are rough typical values for silicon and copper.
"""
import numpy as np
from scipy.constants import g as gravity

# Inputs of the conversion
L = 1.0
delta = -1.0e-3
h = 500e-6
M = 180e9
# Inputs of the example and of the neglected effects
spacing = 2e-3
film_h = 100e-9
film_M = 200e9
alpha_film, alpha_si = 16.5e-6, 2.6e-6
conductivity = 150.0
density, poisson = 2330.0, 0.28
wafer_R = 0.05
c11, c12, c44 = 166e9, 64e9, 80e9


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


def spot_spacing(kappa, angle=0.0, across=False, divergence=0.0):
    """Trace two rays off a sphere to a screen normal to the central ray."""
    incoming = np.array([np.sin(angle), 0.0, -np.cos(angle)])
    outgoing = np.array([np.sin(angle), 0.0, np.cos(angle)])
    offset = np.array([np.cos(angle), 0.0, np.sin(angle)])
    if across:
        offset = np.array([0.0, 1.0, 0.0])
    spots = []
    for side in (-0.5, 0.5):
        ray = incoming + side * divergence * offset
        ray = ray / np.linalg.norm(ray)
        start = side * spacing * offset - 0.1 * ray
        # Sphere through the origin: z - kappa (x^2 + y^2 + z^2) / 2 = 0
        a = -kappa / 2
        b = ray[2] - kappa * (start @ ray)
        c = start[2] - kappa * (start @ start) / 2
        t = 2 * c / (-b + np.sqrt(b * b - 4 * a * c))
        hit = start + t * ray
        normal = np.array([0.0, 0.0, 1.0]) - kappa * hit
        normal = normal / np.linalg.norm(normal)
        reflected = ray - 2 * (ray @ normal) * normal
        travel = (L - hit @ outgoing) / (reflected @ outgoing)
        spots.append(hit + travel * reflected)
    return np.linalg.norm(spots[1] - spots[0])


def relative_change(kappa, kappa_ref=0.0, **geometry):
    reference = spot_spacing(kappa_ref, **geometry)
    return spot_spacing(kappa, **geometry) / reference - 1


def bending_curvature(layers):
    """Minimize the integral of modulus*(e0 - kappa z - free strain)^2."""
    nodes, weights = np.polynomial.legendre.leggauss(6)
    matrix, rhs = np.zeros((2, 2)), np.zeros(2)
    for low, high, modulus, free_strain in layers:
        z = (low + high) / 2 + (high - low) / 2 * nodes
        w = weights * (high - low) / 2 * modulus / (M * h)
        basis = np.array([np.ones_like(z), -z / h])
        matrix += (basis * w) @ basis.T
        rhs += (basis * w) @ (free_strain(z) * np.ones_like(z))
    return np.linalg.solve(matrix, rhs)[1] / h


def film_curvature(force, thickness):
    misfit = force / (film_M * thickness)
    return bending_curvature([
        (-h / 2, h / 2, M, lambda z: 0.0),
        (h / 2, h / 2 + thickness, film_M, lambda z: -misfit)])


def biaxial_stress(axes):
    """In-plane stresses per unit equibiaxial strain, free surface normal."""
    one = np.eye(3)
    C = c12 * np.einsum('ij,kl->ijkl', one, one)
    C += c44 * (np.einsum('ik,jl->ijkl', one, one)
                + np.einsum('il,jk->ijkl', one, one))
    for n in range(3):
        C[n, n, n, n] += c11 - c12 - 2 * c44
    C = np.einsum('ai,bj,ck,dl,ijkl->abcd', axes, axes, axes, axes, C)
    free = [(2, 2), (1, 2), (0, 2)]
    base = np.einsum('ijkl,kl->ij', C, np.diag([1.0, 1.0, 0.0]))
    responses = []
    for i, j in free:
        strain = np.zeros((3, 3))
        strain[i, j] = strain[j, i] = 1.0
        responses.append(np.einsum('ijkl,kl->ij', C, strain))
    system = np.array([[r[p] for r in responses] for p in free])
    amounts = np.linalg.solve(system, -np.array([base[p] for p in free]))
    total = base + sum(x * r for x, r in zip(amounts, responses))
    return total[0, 0], total[1, 1], total[0, 1]


def gravity_curvature_ritz():
    """Central curvature of an edge-supported disc from energy minimization."""
    nodes, weights = np.polynomial.legendre.leggauss(16)
    x, w = (nodes + 1) / 2, weights / 2
    D = M * h**3 / (12 * (1 + poisson))
    load = density * gravity * h
    powers = [2, 4, 6]
    radial = [p * (p - 1) * x**(p - 2) / wafer_R**2 for p in powers]
    hoop = [p * x**(p - 2) / wafer_R**2 for p in powers]
    K, F = np.zeros((3, 3)), np.zeros(3)
    for i in range(3):
        F[i] = -load * np.sum(w * x * (x**powers[i] - 1))
        for j in range(3):
            mean = (radial[i] + hoop[i]) * (radial[j] + hoop[j])
            mixed = radial[i] * hoop[j] + hoop[i] * radial[j]
            K[i, j] = D * np.sum(w * x * (mean - (1 - poisson) * mixed))
    return 2 * np.linalg.solve(K, F)[0] / wafer_R**2


# Main conversion
kappa = -delta / (2 * L)
force = M * h**2 * kappa / 6
assert close(force, 3.75, 1e-10)

# Optics: size, sign, oblique incidence, divergence
traced = relative_change(kappa)
assert close(traced, delta, 1e-6)
assert relative_change(-kappa) > 0
for test_angle in (np.radians(10), np.radians(60)):
    cosine = np.cos(test_angle)
    assert close(relative_change(kappa, angle=test_angle),
                 -2 * L * kappa / cosine, 1e-4)
    assert close(relative_change(kappa, angle=test_angle, across=True),
                 -2 * L * kappa * cosine, 1e-4)
divergence = 1e-4
diverging = relative_change(kappa, divergence=divergence)
assert close(diverging,
             -2 * L * kappa / (1 + divergence * L / spacing), 1e-4)

# Mechanics: thin-film limit and first correction in film thickness
assert close(film_curvature(force, 1e-9), kappa, 1e-5)
bilayer_kappa = film_curvature(force, film_h)
thickness_shift = bilayer_kappa / kappa - 1
first_order = film_h / h * (1 - 4 * film_M / M)
assert close(thickness_shift, first_order, 0.01)

# Whole chain forwards: force -> bending -> ray tracing -> spacing change
assert close(relative_change(film_curvature(force, 1e-9)), delta, 2e-5)
forward = relative_change(bilayer_kappa)
assert close(forward, delta, 1e-3)  # finite film thickness is included

# Biaxial moduli from the rotated elastic tensor
s1, s2, shear = biaxial_stress(np.eye(3))
M001 = c11 + c12 - 2 * c12**2 / c11
assert close(s1, M001, 1e-10) and close(s2, s1, 1e-10)
assert abs(shear) < 1e-9 * s1
axes111 = np.array([[1, -1, 0], [1, 1, -2], [1, 1, 1]], dtype=float)
axes111 /= np.linalg.norm(axes111, axis=1)[:, None]
t1, t2, shear = biaxial_stress(axes111)
M111 = 6 * c44 * (c11 + 2 * c12) / (c11 + 2 * c12 + 4 * c44)
assert close(t1, M111, 1e-10) and close(t2, t1, 1e-10)
assert abs(shear) < 1e-9 * t1
assert close(M001, M, 0.01)

# Gravity and its effect on the relative spacing change
kappa_g = 3 * density * gravity * wafer_R**2 * (3 + poisson) / (4 * M * h**2)
assert close(gravity_curvature_ritz(), kappa_g, 1e-8)
on_sag = relative_change(kappa_g + kappa, kappa_ref=kappa_g)
assert close(on_sag, -2 * L * kappa / (1 - 2 * L * kappa_g), 1e-5)

# Heat flux into the film face: front hotter than back
heat_flux = 1000.0
front_back = heat_flux * h / conductivity
kappa_heat = -alpha_si * heat_flux / conductivity
numeric_heat = bending_curvature([
    (-h / 2, h / 2, M, lambda z: alpha_si * front_back * z / h)])
assert close(numeric_heat, kappa_heat, 1e-8)
equivalent_difference = kappa * h / alpha_si

# Film and wafer cool together
cooling = 10.0
force_cooling = film_M * film_h * (alpha_film - alpha_si) * cooling
kappa_cooling = bending_curvature([
    (-h / 2, h / 2, M, lambda z: -alpha_si * cooling),
    (h / 2, h / 2 + film_h, film_M, lambda z: -alpha_film * cooling)])
assert close(M * h**2 * kappa_cooling / 6, force_cooling, 2e-3)

# Further sizes
bow = kappa * wafer_R**2 / 2
thickness_error = 5e-6
thickness_effect = (1 + thickness_error / h)**2 - 1
softening_per_K, temperature_rise = -7e-5, 100.0
angle = np.radians(10)
oblique = relative_change(kappa, angle=angle)

print("INPUTS")
print(f"wafer-to-screen distance L = {L:.2f} m")
print(f"relative spacing change = {100 * delta:.3f} %")
print(f"wafer thickness = {h * 1e6:.0f} um")
print(f"wafer biaxial modulus = {M / 1e9:.0f} GPa")
print(f"beam spacing = {spacing * 1e3:.1f} mm")
print(f"wafer radius = {wafer_R * 1e3:.0f} mm")
print(f"copper film thickness = {film_h * 1e9:.0f} nm")
print(f"copper biaxial modulus, rough = {film_M / 1e9:.0f} GPa")
print(f"copper expansion, rough = {alpha_film * 1e6:.1f} ppm/K")
print(f"silicon expansion, rough = {alpha_si * 1e6:.1f} ppm/K")
print(f"silicon conductivity, rough = {conductivity:.0f} W/(m K)")
print(f"silicon density, rough = {density:.0f} kg/m3")
print(f"silicon Poisson ratio, rough = {poisson:.2f}")
print(f"silicon c11, c12, c44, rough = {c11 / 1e9:.0f}, "
      f"{c12 / 1e9:.0f}, {c44 / 1e9:.0f} GPa")
print("MAIN RESULT")
print(f"spacing change = {delta * spacing * 1e6:.2f} um")
print(f"curvature = {kappa:.3e} 1/m")
print(f"radius of curvature = {1 / kappa:.0f} m")
print(f"M h^2 = {M * h**2:.0f} N")
print(f"film force = {force:.4f} N/m")
print(f"mean film stress = {force / film_h / 1e6:.2f} MPa")
print(f"ray-traced spacing change = {100 * traced:.6f} %")
print(f"forward chain, 100 nm film = {100 * forward:.6f} %")
print("OPTICAL LIMITS")
print(f"incidence angle tried = {np.degrees(angle):.0f} deg")
print(f"in-plane signal at that angle = {100 * oblique:.5f} %")
print(f"beam divergence tried = {divergence * 1e3:.2f} mrad")
print(f"signal with divergence = {100 * diverging:.5f} %")
print(f"force read with divergence = {force * diverging / delta:.3f} N/m")
print("MECHANICAL AND THERMAL LIMITS")
print(f"finite-film curvature shift = {100 * thickness_shift:.4f} %")
print(f"M(001), M(111) = {M001 / 1e9:.1f}, {M111 / 1e9:.1f} GPa")
print(f"force if wafer were (111) = {force * M111 / M:.2f} N/m")
print(f"wafer thickness error tried = {thickness_error * 1e6:.0f} um")
print(f"force change from it = {100 * thickness_effect:.2f} %")
print(f"gravity curvature = {kappa_g:.3e} 1/m")
print(f"gravity / film curvature = {kappa_g / kappa:.2f}")
print(f"signal on sagged reference = {100 * on_sag:.5f} %")
print(f"heat flux tried = {heat_flux / 1e4:.2f} W/cm2")
print(f"front-back difference = {front_back * 1e3:.2f} mK")
print(f"heat-flux curvature = {kappa_heat:.3e} 1/m")
print(f"heat / film curvature = {100 * kappa_heat / kappa:.2f} %")
print(f"difference equal to signal = {equivalent_difference * 1e3:.1f} mK")
print(f"common cooling tried = {cooling:.0f} K")
print(f"extra force on cooling = {force_cooling:.2f} N/m")
print(f"modulus slope, rough = {softening_per_K * 1e6:.0f} ppm/K")
print(f"modulus change at +{temperature_rise:.0f} K = "
      f"{100 * softening_per_K * temperature_rise:.2f} %")
print(f"wafer bow from film = {bow * 1e6:.3f} um")
print(f"(bow / thickness)^2 = {(bow / h)**2:.2e}")
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS
wafer-to-screen distance L = 1.00 m
relative spacing change = -0.100 %
wafer thickness = 500 um
wafer biaxial modulus = 180 GPa
beam spacing = 2.0 mm
wafer radius = 50 mm
copper film thickness = 100 nm
copper biaxial modulus, rough = 200 GPa
copper expansion, rough = 16.5 ppm/K
silicon expansion, rough = 2.6 ppm/K
silicon conductivity, rough = 150 W/(m K)
silicon density, rough = 2330 kg/m3
silicon Poisson ratio, rough = 0.28
silicon c11, c12, c44, rough = 166, 64, 80 GPa
MAIN RESULT
spacing change = -2.00 um
curvature = 5.000e-04 1/m
radius of curvature = 2000 m
M h^2 = 45000 N
film force = 3.7500 N/m
mean film stress = 37.50 MPa
ray-traced spacing change = -0.100000 %
forward chain, 100 nm film = -0.099931 %
OPTICAL LIMITS
incidence angle tried = 10 deg
in-plane signal at that angle = -0.10154 %
beam divergence tried = 0.10 mrad
signal with divergence = -0.09524 %
force read with divergence = 3.571 N/m
MECHANICAL AND THERMAL LIMITS
finite-film curvature shift = -0.0689 %
M(001), M(111) = 180.7, 229.8 GPa
force if wafer were (111) = 4.79 N/m
wafer thickness error tried = 5 um
force change from it = 2.01 %
gravity curvature = 3.123e-03 1/m
gravity / film curvature = 6.25
signal on sagged reference = -0.10063 %
heat flux tried = 0.10 W/cm2
front-back difference = 3.33 mK
heat-flux curvature = -1.733e-05 1/m
heat / film curvature = -3.47 %
difference equal to signal = 96.2 mK
common cooling tried = 10 K
extra force on cooling = 2.78 N/m
modulus slope, rough = -70 ppm/K
modulus change at +100 K = -0.70 %
wafer bow from film = 0.625 um
(bow / thickness)^2 = 1.56e-06
ALL CHECKS PASSED
```
